How is the position-dependent avalanche gain of a photodiode derived, and what does it assume?

I am modelling a silicon reach-through photodiode whose field is low across a thick absorbing layer and rises to a triangular peak at the junction. Electrons drift from x = 0 to x = W and holes drift the other way, with local ionisation coefficients α(x) and β(x). For a pair created at x, I want to use the mean gain

M(x) = exp(−φ(x)) / (1 − P),   (1)

where

φ(x) = ∫₀ˣ [α(x′) − β(x′)] dx′,   P = ∫₀ᵂ α(x′) exp(−φ(x′)) dx′.   (2)

Why does an amplification contain a decaying exponential, and why does P seem to favour α over β? Can (1) be derived in two independent ways, so that I can see which assumptions belong to the result and which to the method? And how do I evaluate it for the triangular peak?

Answer

Equation (1) holds for P < 1 under the four premises below. The first derivation solves a boundary-value problem for the stationary carrier fluxes. The second counts the descendants of a single pair, generation by generation. Neither uses a result of the other.

Premises and conventions

(a) The depleted layer is one-dimensional and occupies 0 ≤ x ≤ W. Electrons move steadily towards W and holes towards 0, without turning back. They leave at those faces, and no carriers enter through either face.

(b) Ionisation is local. An electron crossing dx at x creates on average α(x) dx new pairs there, and a hole creates β(x) dx, whatever their previous history. The coefficients have the dimension of inverse length and are non-negative, bounded and piecewise continuous.

(c) The ionising carrier continues on its way, and no carrier is lost by recombination or permanent trapping.

(d) The field is fixed and is not changed by the avalanche charge, so α and β are given functions of x.

The gain counts the primary pair together with all secondary pairs. By (a) and (c), this count equals the number of electrons that leave at W, and also the number of holes that leave at 0. Without ionisation the gain is 1. The elementary charge is q > 0, and a prime on a function means d/dx, whereas x′ is an integration variable. From (2), φ(0) = 0 and φ′ = α − β.

Derivation 1: stationary flux balance

Let light or thermal generation supply primary pairs at a constant rate G(x) ≥ 0 per unit volume, with a positive integral over the layer. Let jₑ(x) be the mean number of electrons crossing unit area per unit time towards W, and jₕ(x) the corresponding number of holes moving towards 0. Each flux is counted positive in its own direction of travel.

By (b), the total rate of pair creation per unit volume is

r = α jₑ + β jₕ + G.

Each new pair adds one carrier to each stream. In a stationary state nothing accumulates, so each flux grows along its own direction at the rate r:

jₑ′ = r,   jₕ′ = −r.   (3)

Since no carriers enter through the faces,

jₑ(0) = 0,   jₕ(W) = 0.   (4)

Adding the two equations (3) shows that j = jₑ + jₕ is independent of x. The magnitude of the electric current density is qj, and (4) gives

jₕ(0) = jₑ(W) = j.

The constant j is the unknown to be found. Substitute jₑ = j − jₕ into the hole equation:

jₕ′ − (α − β) jₕ = −(α j + G).

This is a linear first-order equation with integrating factor exp(−φ). Multiplying by that factor gives

d/dx [jₕ exp(−φ)] = −(α j + G) exp(−φ).   (5)

Integrate from 0 to W. On the left, the upper limit contributes zero because jₕ(W) = 0, and the lower limit contributes −j because jₕ(0) = j and φ(0) = 0. On the right, the term in α produces the integral P of (2). Hence

−j = −jP − ∫₀ᵂ G exp(−φ) dx,

or

j (1 − P) = ∫₀ᵂ G(x) exp(−φ(x)) dx.   (6)

Now concentrate the source at one plane, G(x) = G₀ δ(x − x₀), where G₀ is the number of primary pairs per unit area and time. The gain is the collected flux divided by the supplied flux:

M(x₀) = j/G₀ = exp(−φ(x₀)) / (1 − P).

This is (1). For a distributed source, (6) reads j = ∫₀ᵂ G M dx, so the gain of the photocurrent is the average of M(x) weighted with the generation profile.

It remains to check that the fluxes are non-negative. Integrating (5) from x to W gives

jₕ(x) = exp(φ(x)) ∫ₓᵂ (α j + G) exp(−φ) dx′.

Eliminating jₕ instead of jₑ from (3) gives jₑ′ − (α − β) jₑ = β j + G, and integration from 0 to x yields

jₑ(x) = exp(φ(x)) ∫₀ˣ (β j + G) exp(−φ) dx′.

For P < 1, equation (6) makes j positive, so both integrands are non-negative and the solution is admissible. For P = 1, the left side of (6) vanishes while the right side is positive, so there is no solution. For P > 1, equation (6) demands j < 0, which a sum of non-negative fluxes cannot satisfy. An admissible stationary state therefore exists if and only if P < 1. We call P = 1 the breakdown condition.

Derivation 2: counting the descendants of one pair

Place a single pair at x in an otherwise empty layer and call it generation 0. Generation n + 1 consists of the pairs created directly by the electrons and holes of generation n. Let mₙ(x) be the mean number of pairs in generation n, so that m₀ = 1. The mean gain is defined here as the sum

M(x) = m₀(x) + m₁(x) + m₂(x) + …,

which could be infinite.

Step 1: the recursion. The primary electron passes once through every point between x and W, and the primary hole passes once through every point between 0 and x. The mean number of direct daughters born in dx′ is therefore α(x′) dx′ for x′ > x and β(x′) dx′ for x′ < x.

By (b), a daughter born at x′ has the same mean number of descendants in each generation as a primary pair placed at x′. Generation n + 1 of the primary is made up of generation n of each of its daughters. Expectation values add, so

mₙ₊₁(x) = ∫ₓᵂ α(x′) mₙ(x′) dx′ + ∫₀ˣ β(x′) mₙ(x′) dx′.   (7)

Write the right side as (K mₙ)(x), which defines a linear operator K. Because α and β are non-negative, K preserves order: if one function is nowhere greater than another, the same is true of their images under K.

The partial sums Sₙ = m₀ + … + mₙ obey

S₀ = 1,   Sₙ₊₁ = 1 + K Sₙ.

They form a non-decreasing sequence of non-negative functions. The monotone convergence theorem then allows the limit to be taken inside the integrals:

M(x) = 1 + ∫ₓᵂ α M dx′ + ∫₀ˣ β M dx′.   (8)

The three terms are the primary pair, the families started by its electron, and the families started by its hole.

Step 2: the solution, supposing that M is bounded. The right side of (8) is then continuous in x, so M is continuous. It can therefore be differentiated wherever α and β are continuous. The variable x is the lower limit of the first integral and the upper limit of the second, which gives

M′ = −α M + β M = −(α − β) M.   (9)

Integrating, and using the continuity of M at any jumps of the coefficients,

M(x) = M(0) exp(−φ(x)).

The constant is fixed by putting x = 0 in (8), where the hole integral vanishes:

M(0) = 1 + M(0) ∫₀ᵂ α exp(−φ) dx′ = 1 + P M(0).

Thus (1 − P) M(0) = 1, and (1) follows. Since M(0) ≥ 1, this relation cannot be met for P ≥ 1. In that case the mean gain is not bounded on the layer.

Step 3: the sum converges for P < 1. Define the positive, bounded function

Y(x) = exp(−φ(x)) / (1 − P),

without yet identifying it with the sum. It satisfies (9), so the continuous function 1 + KY − Y has zero derivative. At x = 0 that function equals 1 + P/(1 − P) − 1/(1 − P) = 0. Hence Y = 1 + KY throughout the layer, and in particular Y ≥ 1.

Subtracting the recursion for the partial sums gives Y − Sₙ₊₁ = K(Y − Sₙ), starting from Y − S₀ = KY. By induction,

Y − Sₙ = Kⁿ⁺¹ Y ≥ 0.

Let Yₘₐₓ be the largest value of Y. Then KY = Y − 1 ≤ (1 − 1/Yₘₐₓ) Y. Applying K repeatedly and using the preservation of order,

0 ≤ Y − Sₙ ≤ (1 − 1/Yₘₐₓ)ⁿ⁺¹ Y.

The right side tends to zero as n grows. The sum over generations therefore converges uniformly to Y, which proves (1) for P < 1 without the supposition of step 2. A count with a finite mean is finite with probability one, so for P < 1 the avalanche ends with probability one.

What each route assumes

Both routes use (a) to (d). Neither needs the drift speeds, because α and β are defined per unit distance and neither argument involves a transit time.

Derivation 1 adds a constant source and stationary mean fluxes, and it defines the gain as a ratio of fluxes. It uses locality as a statement about averages: the ionisation rate at x is α jₑ + β jₕ, with coefficients that do not depend on where the carriers were born. It does not follow any individual pair. Its condition P < 1 is the condition for a non-negative stationary solution to exist, and the approach to that solution in time is not part of the argument.

Derivation 2 needs neither a continuous source nor a stationary state. It defines the gain as an expectation value for one primary pair, with the count continued until the last carrier has left. It uses locality as a statement about families: the mean progeny of a pair is fixed by its birthplace, whatever its ancestry. Expectation values add even for correlated quantities, so the argument needs neither a Poisson law for the ionisations nor independence between families. Its condition P < 1 is the condition for the sum over generations to be bounded.

The two definitions of gain can be shown to agree without solving either problem. Take M from (8) and put

A(x) = ∫ₓᵂ α M dx′,   B(x) = ∫₀ˣ β M dx′,

so that A′ = −αM, B′ = βM and A + B = M − 1. With the fluxes of (3),

d/dx (A jₑ − B jₕ) = −M (α jₑ + β jₕ) + (A + B) r
= −M (r − G) + (M − 1) r
= M G − r.

The quantity A jₑ − B jₕ vanishes at both faces, because jₑ(0) = B(0) = 0 and jₕ(W) = A(W) = 0. Therefore ∫₀ᵂ M G dx = ∫₀ᵂ r dx = j. The stationary flux is the sum of the mean single-pair yields of all the primary pairs supplied per unit area and time.

The sign of the exponent and the apparent asymmetry

Equation (9) explains the sign. Moving the birthplace from x to x + dx removes dx from the path of the primary electron and adds dx to the path of the primary hole. This loses α dx daughters and gains β dx daughters, each worth M(x) pairs. Where α > β the gain therefore falls with x. The numerator of (1) is the ratio M(x)/M(0), and the amplification M(0) = 1/(1 − P) sits in the denominator.

The asymmetry comes from measuring φ from the face x = 0. Since (α − β) exp(−φ) is the derivative of −exp(−φ),

P − ∫₀ᵂ β exp(−φ) dx = 1 − exp(−φ(W)).

Rearranging and multiplying by exp(φ(W)) gives

(1 − P) exp(φ(W)) = 1 − Q,   Q = ∫₀ᵂ β(x) exp(φ(W) − φ(x)) dx.

Equation (1) can thus also be written

M(x) = exp(φ(W) − φ(x)) / (1 − Q).   (10)

This is (1) with the roles of the two carriers and of the two faces exchanged. Pure electron injection gives M(0) = 1/(1 − P), and pure hole injection gives M(W) = 1/(1 − Q). The conditions P = 1 and Q = 1 are equivalent, so breakdown does not depend on where the primary pair is created.

For a constant ratio β = kα with k ≠ 1, the integral P can be done for any field profile. Put u(x) = ∫₀ˣ α dx′ and U = u(W). Then φ = (1 − k)u, and changing the variable to u gives P = [1 − exp(−(1 − k)U)]/(1 − k). Hence

M(x) = (1 − k) exp(−(1 − k)u(x)) / [exp(−(1 − k)U) − k].

For k > 0, breakdown occurs at U = ln(1/k)/(1 − k). For k = 0 the gain is exp(U − u(x)), which is finite for every finite U. For α = β, equation (1) gives directly M = 1/(1 − U), independent of x.

The triangular peak

Take a model p⁺–π–p–n diode with the following assumed structure. The p⁺ contact ends at x = 0, and its depleted thickness is set to zero. An uncharged absorbing π layer of thickness d = 20 μm follows. Next comes a fully depleted p layer of thickness w₁ = 2 μm with acceptor density N₁ = 10¹⁶ cm⁻³. Last is an n region with donor density N₂ = 5 × 10¹⁶ cm⁻³, depleted to a depth w₂, so that W = d + w₁ + w₂. All dopants are taken as ionised. The permittivity is ε = εᵣε₀, with εᵣ = 11.7 for silicon (compiled value, Ioffe Institute).

The field points towards −x. Write its magnitude as F = F₀f, and assume the power laws

α = α₀ f⁵,   β = β₀ f⁷,

with assumed parameters F₀ = 300 kV/cm, α₀ = 2 μm⁻¹ and β₀ = 0.1 μm⁻¹. The ratio β/α then varies with position, so the general form (1) is needed. The gains and voltages below belong to this model and are not data for silicon.

By Gauss's law, f has a constant value fₐ in the π layer. It rises linearly with slope 1/ℓ₁ to its peak value fₚ in the p layer, and falls linearly to zero with slope −1/ℓ₂ in the n region. Here

ℓ₁ = εF₀/(qN₁) = 1.94 μm,   ℓ₂ = εF₀/(qN₂) = 0.388 μm,

fₐ = fₚ − w₁/ℓ₁,   w₂ = ℓ₂fₚ.

Reach-through means fₐ > 0, which requires a peak field above 309 kV/cm. The total potential drop, including the built-in part, is the area under the field profile:

V = F₀ [fₐd + (fₐ + fₚ)w₁/2 + fₚw₂/2].

On the two flanks, dx = ℓ₁ df and dx = −ℓ₂ df respectively. Define H(f) = α₀f⁶/6 − β₀f⁸/8, and let αₐ and βₐ be the coefficients at f = fₐ. Then φ is, in the three regions,

π layer: φ = (αₐ − βₐ)x, reaching φₐ at x = d;

p layer: φ = φ₁(f) = φₐ + ℓ₁[H(f) − H(fₐ)], reaching φₚ at the peak;

n region: φ = φ₂(f) = φₚ + ℓ₂[H(fₚ) − H(f)].

The integral P splits in the same way:

P = αₐ[1 − exp(−φₐ)]/(αₐ − βₐ) + α₀ℓ₁ ∫ f⁵ exp(−φ₁(f)) df + α₀ℓ₂ ∫ f⁵ exp(−φ₂(f)) df.

The first integral runs from fₐ to fₚ and the second from 0 to fₚ. Both are evaluated numerically.

For a peak field of 360 kV/cm, the depleted width is W = 22.47 μm, with φ(W) = 2.20 and P = 0.9328. Equation (1) gives the following profile.

Position | x (μm) | F (kV/cm) | M(x)
p⁺ face | 0 | 50.7 | 14.9
End of π layer | 20 | 50.7 | 14.8
Middle of p layer | 21.00 | 205 | 13.9
Three quarters through p layer | 21.50 | 283 | 9.56
Field peak | 22.00 | 360 | 2.38
Middle of depleted n region | 22.23 | 180 | 1.66
n face | 22.47 | 0 | 1.65

Since β/α = (β₀/α₀)f² is at most 0.0720, the gain decreases monotonically from x = 0 to x = W. It drops by 0.55 % across the whole π layer and by a further factor of 8.95 across the triangle. A pair born at the field maximum has a smaller gain than one born in the absorber, because its electron crosses just the falling flank.

The counting equation (8) checks these numbers. For a pair born at the peak, numerical integration gives A = 0.772 pairs descended from the electron and B = 0.611 from the hole. The sum 1 + A + B = 2.382 agrees with the value 2.382 from (1). Likewise, direct integration gives Q = 0.3952, and (10) returns M(W) = 1.65.

Changing the bias at fixed doping gives:

Peak field (kV/cm) | V (volts) | P | M(0) | M(W)
330 | 83.5 | 0.7629 | 4.22 | 1.14
345 | 117 | 0.8570 | 6.99 | 1.27
360 | 151 | 0.9328 | 14.9 | 1.65
375 | 185 | 0.9874 | 79.1 | 4.78

Solving P = 1 puts the breakdown of the model at a peak field of 380 kV/cm and a total potential drop of 195 V. As this point is approached from below, M(x) diverges at every x through the common factor 1/(1 − P), while the ratio M(0)/M(W) = exp(φ(W)) tends to the finite value 20.6.